# Recoil-Free Emission in a Debye Solid and the Lipkin Sum Rule: test program

```python
"""
Recoil-free emission from a bound atom, and the Lipkin rule.

Result under test:
  recoil-free fraction  f = exp(-k^2 <x^2>)  for a harmonic Debye solid, with
  k^2<x^2> = 6 E_R/(kB theta) [1/4 + (T/theta)^2 int_0^(theta/T) y/(e^y-1) dy]
  mean energy given to the lattice = E_R = (hbar k)^2/(2 M)  (Lipkin rule)
Symbols: k photon wavenumber, x displacement of the emitter along k,
  M emitter mass, theta Debye temperature, T temperature,
  tau = T/theta, u = phonon energy/(kB theta), ratio = E_R/(kB theta).
Model tests on grids use hbar = 1, emitter mass 1 and kB = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import i0, factorial


def fourier_grid(points, half_width):
    """Positions, momentum matrix and squared-momentum matrix."""
    step = 2 * half_width / points
    x = -half_width + step * np.arange(points)
    p = 2 * np.pi * np.fft.fftfreq(points, step)
    U = np.fft.fft(np.eye(points)) / np.sqrt(points)
    P = U.conj().T @ (p[:, None] * U)
    P2 = (U.conj().T @ (p[:, None] ** 2 * U)).real
    return x, P, (P2 + P2.T) / 2


def mean_transfer(energies, states, kick, psi):
    """Explicit sum over final states of probability times energy gain."""
    after = np.abs(states.T @ (kick * psi)) ** 2
    before = np.abs(states.T @ psi) ** 2
    return np.sum((after - before) * energies)


# ---- Lipkin rule: two coupled anharmonic atoms, masses 1 and 3 ----
k_pair = 1.5
xs, _, P2s = fourier_grid(32, 5.0)
one = np.eye(32)
X1, X2 = [a.ravel() for a in np.meshgrid(xs, xs, indexing="ij")]
V_pair = (X1**4 / 4 + 0.3 * X1**3 + X2**2 / 2
          + (X2 - X1)**2 / 2 + 0.2 * (X2 - X1)**4)
H_pair = np.kron(P2s, one) / 2 + np.kron(one, P2s) / 6 + np.diag(V_pair)
E_pair, S_pair = eigh(H_pair)
kick_pair = np.exp(-1j * k_pair * X1)
pair_means = [mean_transfer(E_pair, S_pair, kick_pair, S_pair[:, i])
              for i in (0, 3)]
for value in pair_means:
    assert abs(value - k_pair**2 / 2) < 1e-5

# ---- one-dimensional wells ----
k = 1.3
x, P, P2 = fourier_grid(256, 14.0)
kick = np.exp(-1j * k * x)

# double well: Lipkin rule holds, Gaussian formula does not
E_dw, S_dw = eigh(P2 / 2 + np.diag((x**2 - 4)**2 / 8))
dw_means = [mean_transfer(E_dw, S_dw, kick, S_dw[:, i]) for i in range(4)]
assert np.allclose(dw_means, k**2 / 2, atol=1e-7)
dw_elastic = abs(np.sum(S_dw[:, 0]**2 * kick))**2
dw_gauss = np.exp(-k**2 * np.sum(S_dw[:, 0]**2 * x**2))
assert abs(dw_elastic - dw_gauss) > 0.01

# nonstationary state: extra term -k<p>
psi = (S_dw[:, 0] + 1j * S_dw[:, 2 - 1]) / np.sqrt(2)
p_mean = np.vdot(psi, P @ psi).real
moving_mean = mean_transfer(E_dw, S_dw, kick, psi)
assert abs(p_mean) > 1e-3
assert abs(moving_mean - (k**2 / 2 - k * p_mean)) < 1e-7

# momentum-dependent term b p^4 breaks the rule by a known amount
b = 0.05
E_b, S_b = eigh(P2 / 2 + np.diag(x**2 / 2) + b * P2 @ P2)
p2_mean = S_b[:, 0] @ P2 @ S_b[:, 0]
broken_mean = mean_transfer(E_b, S_b, kick, S_b[:, 0])
expected = k**2 / 2 + b * (6 * k**2 * p2_mean + k**4)
assert abs(broken_mean - expected) < 1e-6
assert abs(broken_mean - k**2 / 2) > 0.1

# harmonic oscillator, frequency 1, temperature 1
E_ho, S_ho = eigh(P2 / 2 + np.diag(x**2 / 2))
initial = 45                       # Boltzmann tail beyond is below 1e-18
weight = np.exp(-E_ho[:initial])
weight /= weight.sum()
amplitude = S_ho.T @ (kick[:, None] * S_ho[:, :initial])
probability = np.abs(amplitude)**2
n_mean = 1 / np.expm1(1.0)
x2_ho = n_mean + 0.5
average_kick = np.sum(weight * np.diag(amplitude[:initial]))
assert abs(average_kick - np.exp(-k**2 * x2_ho / 2)) < 1e-8
for t in (0.7, 2.1):
    gain = E_ho[:, None] - E_ho[None, :initial]
    F_sum = np.sum(weight * probability * np.exp(-1j * gain * t))
    C = ((n_mean + 1) * np.exp(-1j * t) + n_mean * np.exp(1j * t)) / 2
    assert abs(F_sum - np.exp(-k**2 * (x2_ho - C))) < 1e-8
ho_elastic = np.sum(weight * np.diag(probability[:initial]))
ho_gauss = np.exp(-k**2 * x2_ho)
bessel = i0(k**2 * np.sqrt(n_mean * (n_mean + 1)))
assert abs(ho_elastic - ho_gauss * bessel) < 1e-8
orders = np.arange(8)
poisson = np.exp(-k**2 / 2) * (k**2 / 2)**orders / factorial(orders)
assert np.allclose(probability[:8, 0], poisson, atol=1e-9)

# ---- worked example: round model parameters ----
photon_keV, mass_u, theta = 15.0, 60.0, 400.0
photon_J = photon_keV * 1e3 * const.e
M = mass_u * const.atomic_mass
k_SI = photon_J / (const.hbar * const.c)
E_R = (const.hbar * k_SI)**2 / (2 * M)
ratio = E_R / (const.k * theta)
meV = 1e-3 * const.e


def debye_bracket(tau):
    """k^2<x^2> divided by ratio, closed Debye form."""
    if tau == 0:
        return 1.5
    integral = quad(lambda y: y / np.expm1(y) if y > 0 else 1.0,
                    0, 1 / tau)[0]
    return 6 * (0.25 + tau**2 * integral)


def msd_by_modes(T):
    """<x^2> in m^2 from the frequency integral in SI units."""
    w_D = const.k * theta / const.hbar

    def integrand(u):
        thermal = 1.0 if T == 0 else 1 / np.tanh(u * theta / (2 * T))
        return 3 * u * thermal
    return const.hbar / (2 * M * w_D) * quad(integrand, 0, 1)[0]


temperatures = [0.0, 100.0, 300.0, 600.0]
rows = []
for T in temperatures:
    exponent = ratio * debye_bracket(T / theta)
    x2 = msd_by_modes(T)
    assert abs(k_SI**2 * x2 / exponent - 1) < 1e-8
    rows.append((T, np.sqrt(x2) * 1e12, exponent, np.exp(-exponent)))

low_T, high_T = 20.0, 1000.0
low_exact = ratio * debye_bracket(low_T / theta)
low_limit = ratio * (1.5 + np.pi**2 * (low_T / theta)**2)
high_exact = ratio * debye_bracket(high_T / theta)
high_limit = 6 * ratio * high_T / theta
assert abs(low_limit / low_exact - 1) < 1e-5
assert abs(high_limit / high_exact - 1) < 0.01

# ---- finite periodic crystal: explicit sum over wavevectors ----
tau = 300.0 / theta


def crystal_sum(radius):
    """Mode sum for k^2<x^2>/ratio, and log of the product of I_0."""
    q = np.arange(-radius, radius + 1)
    q2 = (q[:, None, None]**2 + q[None, :, None]**2
          + q[None, None, :]**2).ravel()
    u = np.sqrt(q2[(q2 > 0) & (q2 <= radius**2)]) / radius
    N = u.size + 1                 # the uniform translation is left out
    n = 1 / np.expm1(u / tau)
    coupling = ratio / (N * u)
    log_product = np.sum(np.log(i0(2 * coupling * np.sqrt(n * (n + 1)))))
    return N, np.sum((2 * n + 1) / u) / N, log_product


N30, S30, L30 = crystal_sum(30)
N60, S60, L60 = crystal_sum(60)
S_debye = debye_bracket(tau)
S_extrapolated = 2 * S60 - S30     # missing zero mode costs order 1/radius
assert abs(S60 / S_debye - 1) < 0.02
assert abs(S_extrapolated / S_debye - 1) < 5e-3
assert 0 < L60 < L30 < 1e-4 and 3 < L30 / L60 < 5

# ---- Debye correlation function: long times and initial slope ----


def k2C(s):
    """k^2 C(t) at s = (Debye frequency) * t."""
    def even(u):
        u = max(u, 1e-12)
        return 3 * u / np.tanh(u / (2 * tau))
    re = quad(even, 0, 1, weight="cos", wvar=s, limit=400)[0]
    im = quad(lambda u: 3 * u, 0, 1, weight="sin", wvar=s, limit=400)[0]
    return ratio * (re - 1j * im)


f300 = np.exp(-ratio * S_debye)
edge = 3 * ratio / np.tanh(1 / (2 * tau))
late = []
for s in (50.0, 500.0):
    F_late = np.exp(k2C(s) - k2C(0.0))
    late.append(abs(F_late / f300 - 1))
    assert late[-1] < 2 * edge / s
small = 1e-3
slope_mean = -np.exp(k2C(small) - k2C(0.0)).imag / small * const.k * theta
assert abs(slope_mean / E_R - 1) < 1e-5

# ---- phonon events at 300 K ----


def occupation(u):
    return 1 / np.expm1(u / tau)


create = f300 * ratio * quad(lambda u: 3*u*(occupation(u)+1), 0, 1)[0]
absorb = f300 * ratio * quad(lambda u: 3*u*occupation(u), 0, 1)[0]
gain_E = f300 * E_R * quad(lambda u: 3*u*u*(occupation(u)+1), 0, 1)[0]
loss_E = f300 * E_R * quad(lambda u: 3*u*u*occupation(u), 0, 1)[0]
multi = 1 - f300 - create - absorb
assert abs(create + absorb - f300 * ratio * S_debye) < 1e-9
assert abs((gain_E - loss_E) / (f300 * E_R) - 1) < 1e-8
assert multi > 0

print("MODEL TESTS (hbar = emitter mass = 1, dimensionless)")
print(f"coupled atoms: k = {k_pair}, free recoil = {k_pair**2/2:.6f}")
print(f"  mean transfer, ground state      = {pair_means[0]:.6f}")
print(f"  mean transfer, 3rd excited state = {pair_means[1]:.6f}")
print(f"one-dimensional wells: k = {k}, free recoil = {k**2/2:.6f}")
print(f"  double well, mean transfer       = {dw_means[0]:.6f}")
print(f"  double well, true elastic weight = {dw_elastic:.5f}")
print(f"  double well, exp(-k^2<x^2>)      = {dw_gauss:.5f}")
print(f"  moving state: <p>                = {p_mean:.5f}")
print(f"  moving state: mean transfer      = {moving_mean:.5f}")
print(f"  with {b} p^4 added: mean transfer = {broken_mean:.5f}")
print(f"  oscillator at kT = hbar*omega: elastic = {ho_elastic:.5f}")
print(f"  same oscillator, exp(-k^2<x^2>)  = {ho_gauss:.5f}")
print("WORKED EXAMPLE")
print(f"photon energy                = {photon_keV:.1f} keV")
print(f"emitter mass                 = {mass_u:.1f} u")
print(f"Debye temperature            = {theta:.1f} K")
print(f"photon wavenumber k          = {k_SI*1e-10:.4f} 1/angstrom")
print(f"free recoil energy E_R       = {E_R/meV:.4f} meV")
print(f"Debye energy kB*theta        = {const.k*theta/meV:.3f} meV")
print(f"E_R/(kB*theta)               = {ratio:.5f}")
for T, rms, exponent, f in rows:
    print(f"T = {T:5.0f} K: rms x = {rms:.3f} pm, "
          f"k^2<x^2> = {exponent:.5f}, f = {f:.5f}")
print(f"exponent at {low_T:.0f} K: full {low_exact:.6f}, "
      f"low-T form {low_limit:.6f}")
print(f"exponent at {high_T:.0f} K: full {high_exact:.5f}, "
      f"high-T form {high_limit:.5f}")
print("FINITE CRYSTAL AT 300 K: k^2<x^2>/(E_R/kB theta)")
print(f"  {N30} wavevectors: {S30:.4f}; {N60} wavevectors: {S60:.4f}")
print(f"  extrapolated: {S_extrapolated:.4f}; Debye: {S_debye:.4f}")
print(f"  log of I_0 product: {L30:.2e} and {L60:.2e}")
print("DEBYE CORRELATION AT 300 K")
print(f"  |F/f - 1| at omega_D t = 50: {late[0]:.2e}, 500: {late[1]:.2e}")
print(f"  mean transfer from slope of F = {slope_mean/meV:.4f} meV")
print("EVENTS AT 300 K")
print(f"  no phonon exchanged (f)      = {f300:.5f}")
print(f"  one phonon created           = {create:.5f}")
print(f"  one phonon absorbed          = {absorb:.5f}")
print(f"  two or more phonons          = {multi:.5f}")
print(f"  energy share, one created    = {gain_E/meV:.4f} meV")
print(f"  energy share, one absorbed   = {-loss_E/meV:.4f} meV")
print(f"  net one-phonon share         = {(gain_E-loss_E)/meV:.4f} meV")
print(f"  multiphonon share (1-f)E_R   = {(1-f300)*E_R/meV:.4f} meV")
print(f"  mean per phonon event        = {E_R/(1-f300)/meV:.3f} meV")
print("tests ok")
```

It prints:

```
MODEL TESTS (hbar = emitter mass = 1, dimensionless)
coupled atoms: k = 1.5, free recoil = 1.125000
  mean transfer, ground state      = 1.125000
  mean transfer, 3rd excited state = 1.125000
one-dimensional wells: k = 1.3, free recoil = 0.845000
  double well, mean transfer       = 0.845000
  double well, true elastic weight = 0.21405
  double well, exp(-k^2<x^2>)      = 0.00409
  moving state: <p>                = 0.08385
  moving state: mean transfer      = 0.73600
  with 0.05 p^4 added: mean transfer = 1.21384
  oscillator at kT = hbar*omega: elastic = 0.28493
  same oscillator, exp(-k^2<x^2>)  = 0.16065
WORKED EXAMPLE
photon energy                = 15.0 keV
emitter mass                 = 60.0 u
Debye temperature            = 400.0 K
photon wavenumber k          = 7.6016 1/angstrom
free recoil energy E_R       = 2.0129 meV
Debye energy kB*theta        = 34.469 meV
E_R/(kB*theta)               = 0.05840
T =     0 K: rms x = 3.893 pm, k^2<x^2> = 0.08760, f = 0.91613
T =   100 K: rms x = 4.587 pm, k^2<x^2> = 0.12159, f = 0.88551
T =   300 K: rms x = 6.905 pm, k^2<x^2> = 0.27554, f = 0.75916
T =   600 K: rms x = 9.595 pm, k^2<x^2> = 0.53203, f = 0.58741
exponent at 20 K: full 0.089036, low-T form 0.089036
exponent at 1000 K: full 0.87984, high-T form 0.87595
FINITE CRYSTAL AT 300 K: k^2<x^2>/(E_R/kB theta)
  113081 wavevectors: 4.6124; 904089 wavevectors: 4.6674
  extrapolated: 4.7225; Debye: 4.7184
  log of I_0 product: 1.95e-06 and 4.95e-07
DEBYE CORRELATION AT 300 K
  |F/f - 1| at omega_D t = 50: 3.73e-03, 500: 4.18e-04
  mean transfer from slope of F = 2.0129 meV
EVENTS AT 300 K
  no phonon exchanged (f)      = 0.75916
  one phonon created           = 0.13784
  one phonon absorbed          = 0.07134
  two or more phonons          = 0.03166
  energy share, one created    = 2.6081 meV
  energy share, one absorbed   = -1.0800 meV
  net one-phonon share         = 1.5281 meV
  multiphonon share (1-f)E_R   = 0.4848 meV
  mean per phonon event        = 8.358 meV
tests ok
```
